# Confined optical phonons in GaAs layers: wavevectors and Raman polarisation: test program

```python
# Result under test: longitudinal optical modes of n GaAs monolayers between
# AlAs lie on the bulk GaAs branch. Immobile Al gives q = mode*pi/((n+1)*d);
# moving Al replaces n+1 by n+delta. Odd modes have only an xy Raman tensor
# component in the layer plane, even modes only xx = yy.
# Symbols: d = monolayer thickness = a/2, theta = q*d, K = force constant,
# lam = omega^2 * (1 u) / K (dimensionless), kappa = decay factor per Al plane,
# phi = phase of the cation wave sin(j*theta + phi), j = 1..n on Ga planes.
import numpy as np
from scipy.constants import atomic_mass, c as light_speed
from scipy.optimize import brentq

GA, AL, AS = 70.0, 27.0, 75.0     # rounded atomic masses, u
K = 90.0                          # chosen force constant, N/m
N_GA, N_AL = 6, 60
MU = GA * AS / (GA + AS)


def wavenumber(lam):
    omega = np.sqrt(lam * K / atomic_mass)
    return omega / (2 * np.pi * light_speed * 100)


def bloch_optical(theta):
    """Upper eigenvalue of the two-atom bulk dynamical matrix."""
    off = -(1 + np.exp(-1j * theta)) / np.sqrt(GA * AS)
    matrix = np.array([[2 / GA, off], [np.conj(off), 2 / AS]])
    return np.linalg.eigvalsh(matrix)[-1]


def branch_formula(theta):
    root = np.sqrt(1 / MU**2 - 4 * np.sin(theta / 2)**2 / (GA * AS))
    return 1 / MU + root


def theta_from_lam(lam):
    return np.arccos((2 - GA * lam) * (2 - AS * lam) / 2 - 1)


def decay_factor(lam, barrier_mass):
    cval = (2 - barrier_mass * lam) * (2 - AS * lam) / 2 - 1
    return cval - np.sign(cval) * np.sqrt(cval**2 - 1)


def phase(theta):
    kap = decay_factor(branch_formula(theta), AL)
    return np.arctan2(kap * np.sin(theta), 1 - kap * np.cos(theta))


def superlattice(n_ga, n_al, barrier_mass):
    """Periodic ring of planes; even n_al, GaAs slab in the middle."""
    half = n_al // 2
    cations = [barrier_mass] * half + [GA] * n_ga + [barrier_mass] * half
    masses = np.array([x for cat in cations for x in (cat, AS)])
    size = len(masses)
    matrix = np.diag(2 / masses)
    for i in range(size):
        k = (i + 1) % size
        matrix[i, k] -= 1 / np.sqrt(masses[i] * masses[k])
        matrix[k, i] = matrix[i, k]
    values, vectors = np.linalg.eigh(matrix)
    # GaAs-like modes lie below the n_al AlAs-like ones if Al is light
    skip = n_al if barrier_mass < MU else 0
    values, vectors = values[::-1], vectors[:, ::-1]
    chosen = slice(skip, skip + n_ga)
    return values[chosen], (vectors / np.sqrt(masses)[:, None])[:, chosen]


# Bulk branch: closed form against direct diagonalization
for angle in np.linspace(0, np.pi, 15):
    assert abs(branch_formula(angle) / bloch_optical(angle) - 1) < 1e-12

# Immobile Al: open chain As-Ga-...-As attached to fixed planes
for n in (1, 2, 5, N_GA, 11):
    masses = np.array([AS if i % 2 == 0 else GA for i in range(2 * n + 1)])
    link = -1 / np.sqrt(masses[:-1] * masses[1:])
    fixed = np.diag(2 / masses) + np.diag(link, 1) + np.diag(link, -1)
    slab = np.linalg.eigvalsh(fixed)[::-1][:n]
    bulk = [bloch_optical(k * np.pi / (n + 1)) for k in range(1, n + 1)]
    assert np.allclose(slab, bulk, rtol=1e-11, atol=0)

# Moving Al: quantization condition against the full superlattice
lam, disp = superlattice(N_GA, N_AL, AL)
assert np.all((lam > 2 / GA) & (lam < 2 / MU))
grid = np.linspace(1e-4, np.pi - 1e-4, 2000)
assert np.all(np.diff((N_GA + 1) * grid + 2 * phase(grid)) > 0)
theta_pred = np.array([
    brentq(lambda t: (N_GA + 1) * t + 2 * phase(t) - k * np.pi,
           1e-7, np.pi - 1e-7) for k in range(1, N_GA + 1)])
theta_num = theta_from_lam(lam)
assert np.allclose(theta_num, theta_pred, atol=1e-6, rtol=0)
kappa = decay_factor(lam, AL)
assert np.all((kappa > -1) & (kappa < 0))

first = 2 * (N_AL // 2)           # index of the first Ga plane
last = first + 2 * (N_GA - 1)
for k in range(N_GA):
    if disp[first, k] < 0:
        disp[:, k] *= -1
    ratio = disp[first - 2, k] / disp[first, k]
    assert abs(ratio - kappa[k]) < 1e-6
    ga_planes = disp[first:last + 1:2, k]
    assert np.allclose(ga_planes[::-1], (-1)**k * ga_planes, atol=1e-9)

# Long-wave effective length, for light and for nearly immobile barriers
deltas = []
for barrier_mass in (AL, 1e6):
    big_n = 100
    values, _ = superlattice(big_n, 40, barrier_mass)
    measured = np.pi / theta_from_lam(values[0]) - big_n
    r = AS / GA * (1 - barrier_mass / MU)
    predicted = np.sqrt(r / (1 + r))
    assert abs(measured - predicted) < 3e-3   # finite-slab correction
    deltas.append((predicted, measured))

# Raman tensors from three-dimensional bonds, by central differences
BONDS = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]]) / 3**0.5
S_GA, S_AL = 1.0, 0.7             # illustrative bond strengths
strength = np.array([S_AL] * (N_AL // 2) + [S_GA] * N_GA
                    + [S_AL] * (N_AL // 2))


def bond_polarisability(bond, weight):
    r = np.linalg.norm(bond)
    return weight * (0.5 * r**3 * np.eye(3) + r**2 * np.outer(bond, bond))


def raman_tensor(planes, step=1e-3):
    cat, above = planes[0::2], planes[1::2]
    below = np.roll(above, 1)
    total = np.zeros((3, 3))
    for j, weight in enumerate(strength):
        for bond in BONDS:
            anion = above[j] if bond[2] > 0 else below[j]
            shift = np.array([0, 0, step * (anion - cat[j])])
            total += (bond_polarisability(bond + shift, weight)
                      - bond_polarisability(bond - shift, weight)) / (2 * step)
    return total


tensors, couplings = [], []
for k in range(N_GA):
    planes = disp[:, k]
    tensor = raman_tensor(planes)
    tensors.append(tensor)
    cat, above = planes[0::2], planes[1::2]
    below = np.roll(above, 1)
    xy = 4 / (3 * 3**0.5) * np.sum(strength * (above + below - 2 * cat))
    xx = (1.5 + 2 / 3) * 2 / 3**0.5 * (S_GA - S_AL) * (
        planes[last + 1] - planes[first - 1])
    assert abs(tensor[0, 1] - xy) < 1e-6
    assert abs(tensor[0, 0] - xx) < 1e-6
    assert abs(tensor[0, 0] - tensor[1, 1]) < 1e-9
    assert max(abs(tensor[0, 2]), abs(tensor[1, 2])) < 1e-9
    odd = (k + 1) % 2 == 1
    allowed, forbidden = (xy, tensor[0, 0]) if odd else (xx, tensor[0, 1])
    assert abs(allowed) > 1e-4 and abs(forbidden) < 1e-8
    e1, e2 = np.array([1, 1, 0]) / 2**0.5, np.array([-1, 1, 0]) / 2**0.5
    assert abs(e1 @ tensor @ e2) < 1e-8
    assert abs(e1 @ tensor @ e1) > 1e-4
    # LO potential and its coupling to unequal electron and hole densities
    relative = cat - (above + below) / 2
    potential = np.cumsum(relative)[:-1] - relative.sum() / 2
    z = np.arange(len(potential)) - (len(potential) - 1) / 2
    electron = np.exp(-z**2 / (2 * (0.30 * N_GA)**2))
    hole = np.exp(-z**2 / (2 * (0.20 * N_GA)**2))
    difference = electron / electron.sum() - hole / hole.sum()
    couplings.append(potential @ difference)
    if odd:
        assert abs(couplings[-1]) < 1e-8
assert abs(couplings[1]) > 1e-4

# Sum of cation displacements for immobile Al
sums = []
for mode in range(1, N_GA + 1):
    direct = sum(np.sin(j * mode * np.pi / (N_GA + 1))
                 for j in range(1, N_GA + 1))
    closed = 1 / np.tan(mode * np.pi / (2 * (N_GA + 1))) if mode % 2 else 0
    assert abs(direct - closed) < 1e-12
    sums.append(closed)

thin, _ = superlattice(N_GA, 6, AL)
leak = np.max(np.abs(wavenumber(thin) - wavenumber(lam)))

print(f"Masses Ga, Al, As: {GA:.0f}, {AL:.0f}, {AS:.0f} u")
print(f"Reduced mass of GaAs: {MU:.3f} u")
print(f"Force constant: {K:.0f} N/m")
print(f"GaAs monolayers: {N_GA}; AlAs monolayers: {N_AL}")
print(f"Bulk optical branch, q=0: {wavenumber(bloch_optical(0)):.2f} cm^-1")
edge = wavenumber(bloch_optical(np.pi))
print(f"Bulk optical branch, q=2pi/a: {edge:.2f} cm^-1")
print("Immobile Al: mode, q (2pi/a), frequency (cm^-1), cation sum")
for k in range(N_GA):
    q = (k + 1) / (N_GA + 1)
    freq = wavenumber(bloch_optical(np.pi * q))
    print(f"  {k+1}  {q:.4f}  {freq:.2f}  {sums[k]:.4f}")
print("Moving Al: mode, q (2pi/a), frequency (cm^-1), kappa, phi (rad)")
for k in range(N_GA):
    print(f"  {k+1}  {theta_num[k]/np.pi:.4f}  {wavenumber(lam[k]):.2f}"
          f"  {kappa[k]:.4f}  {phase(theta_num[k]):.4f}")
print("Moving Al: mode, effective delta = mode*pi/theta - n")
for k in range(N_GA):
    print(f"  {k+1}  {(k+1)*np.pi/theta_num[k]-N_GA:.4f}")
print(f"Ratio r for Al barrier: {AS/GA*(1-AL/MU):.4f}")
print(f"Long-wave delta, Al: formula {deltas[0][0]:.4f}, "
      f"100-layer slab {deltas[0][1]:.4f}")
print(f"Long-wave delta, barrier cation 1e6 u: formula {deltas[1][0]:.4f}, "
      f"slab {deltas[1][1]:.4f}")
print(f"Largest shift with 6 AlAs monolayers: {leak:.3f} cm^-1")
print(f"Bond strengths Ga-As, Al-As: {S_GA:.1f}, {S_AL:.1f} (relative)")
print("Raman: mode, |xy|^2, |xx|^2 (both relative to |xy|^2 of mode 1)")
reference = tensors[0][0, 1]**2
for k in range(N_GA):
    print(f"  {k+1}  {tensors[k][0, 1]**2/reference:.5f}"
          f"  {tensors[k][0, 0]**2/reference:.5f}")
print("Carrier widths: electron 0.30 n, hole 0.20 n (monolayers)")
print("Froehlich coupling squared relative to mode 2, modes 1 to 6:")
print("  " + "  ".join(f"{(x/couplings[1])**2:.5f}" for x in couplings))
print("checks complete")
```

Output:

```
Masses Ga, Al, As: 70, 27, 75 u
Reduced mass of GaAs: 36.207 u
Force constant: 90 N/m
GaAs monolayers: 6; AlAs monolayers: 60
Bulk optical branch, q=0: 290.48 cm^-1
Bulk optical branch, q=2pi/a: 208.91 cm^-1
Immobile Al: mode, q (2pi/a), frequency (cm^-1), cation sum
  1  0.1429  288.66  4.3813
  2  0.2857  283.21  0.0000
  3  0.4286  274.20  1.2540
  4  0.5714  261.76  0.0000
  5  0.7143  246.05  0.4816
  6  0.8571  227.34  0.0000
Moving Al: mode, q (2pi/a), frequency (cm^-1), kappa, phi (rad)
  1  0.1545  288.35  -0.3650  -0.1280
  2  0.3077  282.05  -0.3609  -0.2417
  3  0.4585  271.87  -0.3612  -0.3296
  4  0.6063  258.22  -0.3742  -0.3831
  5  0.7498  241.67  -0.4119  -0.3901
  6  0.8861  223.23  -0.5000  -0.3182
Moving Al: mode, effective delta = mode*pi/theta - n
  1  0.4724
  2  0.5000
  3  0.5424
  4  0.5977
  5  0.6688
  6  0.7714
Ratio r for Al barrier: 0.2724
Long-wave delta, Al: formula 0.4627, 100-layer slab 0.4628
Long-wave delta, barrier cation 1e6 u: formula 1.0000, slab 1.0000
Largest shift with 6 AlAs monolayers: 0.158 cm^-1
Bond strengths Ga-As, Al-As: 1.0, 0.7 (relative)
Raman: mode, |xy|^2, |xx|^2 (both relative to |xy|^2 of mode 1)
  1  1.00000  0.00000
  2  0.00000  0.00077
  3  0.07530  0.00000
  4  0.00000  0.00366
  5  0.01088  0.00000
  6  0.00000  0.00749
Carrier widths: electron 0.30 n, hole 0.20 n (monolayers)
Froehlich coupling squared relative to mode 2, modes 1 to 6:
  0.00000  1.00000  0.00000  0.00404  0.00000  0.00045
checks complete
```
